# When more Padé points stop helping the continuation of a self-energy: verification in Python

```python
"""Pade continuation of a self-energy from the imaginary axis: superfluous order.

Result under test. Sigma = A/B has m poles; data at z_j = i*omega_j, j = 1..2n,
carry errors eps*eta_j; P/Q interpolates them, deg P <= n-1, deg Q = n > m.
For eps -> 0 the n-m superfluous poles go to the zeros of the monic polynomial D,
    sum_j w_j eta_j B(z_j)^2 D(z_j) z_j^k = 0,  k = 0..n-m-1,
    w_j = 1/prod_{l != j}(z_j - z_l).
With R the polynomial through the values eta_j B(z_j)^2 D(z_j):
    P/Q - Sigma = eps R/(B^2 D),
    residue at a zero zeta of D:  r = eps R(zeta)/(B(zeta)^2 D'(zeta)),
    partner zero minus pole:      -r/Sigma(zeta).
A second model with continua shows how noise and double precision end the gain
from more points. Energies in hartree (Ha), pole weights in Ha^2.
"""
import numpy as np
from mpmath import mp
from scipy.constants import physical_constants

mp.dps = 80
HARTREE_IN_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
OMEGA_MAX = 2.0
ENERGY = mp.mpf(2) / 5
NOISE = 1e-6


def frequencies(count):
    """Chebyshev points between 0 and OMEGA_MAX."""
    j = np.arange(count)
    return 0.5 * OMEGA_MAX * (1 - np.cos((j + 0.5) * np.pi / count))


def imaginary_points(count):
    return [mp.mpc(0, float(w)) for w in frequencies(count)]


def random_pattern(shape):
    """Circular complex Gaussian numbers with unit mean square modulus."""
    return (rng.normal(size=shape) + 1j * rng.normal(size=shape)) / np.sqrt(2)


def show(value, digits=4):
    value = complex(value)
    return f"{value.real:+.{digits}f}{value.imag:+.{digits}f}i"


def show_small(value):
    value = complex(value)
    return f"{value.real:+.2e}{value.imag:+.2e}i"


def thiele(points, data, x):
    """Value at x of the continued-fraction interpolant."""
    g = list(data)
    for p in range(1, len(g)):
        previous = g[p - 1]
        for i in range(p, len(g)):
            g[i] = (previous - g[i]) / ((points[i] - points[p - 1]) * g[i])
    tail = 1
    for p in range(len(g) - 1, 0, -1):
        tail = 1 + g[p] * (x - points[p - 1]) / tail
    return g[0] / tail


# ---------- model with two poles ----------
POLES = (-1.0, 1.5)
WEIGHTS = (0.2, 0.1)
m, n = 2, 4
extra = n - m


def sigma_poles(z):
    return WEIGHTS[0] / (z - POLES[0]) + WEIGHTS[1] / (z - POLES[1])


def B(z):
    return (z - POLES[0]) * (z - POLES[1])


z_pts = imaginary_points(2 * n)
clean = [sigma_poles(z) for z in z_pts]

# rank of the noise-free linear interpolation conditions
conditions = mp.matrix(2 * n + 1, 2 * n)
for j, z in enumerate(z_pts):
    for k in range(n):
        conditions[k, j] = z**k
    for k in range(n + 1):
        conditions[n + k, j] = -clean[j] * z**k
singular = sorted([abs(s) for s in mp.svd_c(conditions, compute_uv=False)],
                  reverse=True)
rank = sum(1 for s in singular if s > mp.mpf(10)**(-30) * singular[0])
assert rank == n + m


def solve_interpolant(data):
    """Coefficients of P and Q, highest power first, from the linear equations."""
    matrix, rhs = mp.matrix(2 * n, 2 * n), mp.matrix(2 * n, 1)
    for j, z in enumerate(z_pts):
        for k in range(n):
            matrix[j, k] = z**k
            matrix[j, n + k] = -data[j] * z**k
        rhs[j] = data[j] * z**n
    c = mp.lu_solve(matrix, rhs)
    P = [c[k] for k in range(n - 1, -1, -1)]
    Q = [mp.mpf(1)] + [c[n + k] for k in range(n - 1, -1, -1)]
    return P, Q


def roots(coefficients):
    return mp.polyroots(coefficients, maxsteps=500, extraprec=300)


def predict(errors):
    """First-order doublets and continuation error for given data errors."""
    w = []
    for j, z in enumerate(z_pts):
        product = mp.mpf(1)
        for l, other in enumerate(z_pts):
            if l != j:
                product *= z - other
        w.append(1 / product)
    matrix, rhs = mp.matrix(extra, extra), mp.matrix(extra, 1)
    for k in range(extra):
        for q in range(extra):
            matrix[k, q] = mp.fsum(w[j] * errors[j] * B(z)**2 * z**(k + q)
                                   for j, z in enumerate(z_pts))
        rhs[k] = -mp.fsum(w[j] * errors[j] * B(z)**2 * z**(k + extra)
                          for j, z in enumerate(z_pts))
    c = mp.lu_solve(matrix, rhs)
    D = [mp.mpf(1)] + [c[k] for k in range(extra - 1, -1, -1)]
    values = [errors[j] * B(z)**2 * mp.polyval(D, z) for j, z in enumerate(z_pts)]

    def R(x):
        node = mp.mpf(1)
        for z in z_pts:
            node *= x - z
        return node * mp.fsum(w[j] * values[j] / (x - z)
                              for j, z in enumerate(z_pts))

    doublets = []
    for zeta in roots(D):
        slope = mp.polyval(D, zeta, derivative=1)[1]
        residue = R(zeta) / (B(zeta)**2 * slope)
        doublets.append((zeta, residue, -residue / sigma_poles(zeta)))
    return doublets, R(ENERGY) / (B(ENERGY)**2 * mp.polyval(D, ENERGY))


def measure(errors, predicted):
    """Actual doublets nearest to the predicted ones, and actual error."""
    data = [f + e for f, e in zip(clean, errors)]
    P, Q = solve_interpolant(data)
    all_poles, all_zeros = roots(Q), roots(P)
    doublets = []
    for zeta, _, _ in predicted:
        pole = min(all_poles, key=lambda x: abs(x - zeta))
        zero = min(all_zeros, key=lambda x: abs(x - pole))
        residue = mp.polyval(P, pole) / mp.polyval(Q, pole, derivative=1)[1]
        doublets.append((pole, residue, zero - pole))
    value = mp.polyval(P, ENERGY) / mp.polyval(Q, ENERGY)
    assert abs(thiele(z_pts, data, ENERGY) - value) < mp.mpf(10)**(-25)
    shifts = [min(abs(x - p) for x in all_poles) for p in POLES]
    return doublets, value - sigma_poles(ENERGY), shifts


pattern = [mp.mpc(complex(x)) for x in random_pattern(2 * n)]
weak_noise = [mp.mpf(10)**(-12) * x for x in pattern]
rounding = [mp.mpc(complex(f)) - f for f in clean]
for errors in (weak_noise, rounding):
    expected, expected_error = predict(errors)
    found, found_error, shifts = measure(errors, expected)
    for e, f in zip(expected, found):
        assert abs(f[0] - e[0]) < 1e-4 * (1 + abs(e[0]))
        assert abs(f[1] - e[1]) < 1e-4 * abs(e[1])
        assert abs(f[2] - e[2]) < 1e-4 * abs(e[2])
    assert abs(found_error - expected_error) < 1e-4 * abs(expected_error)
    assert max(shifts) < 1e-6
rounding_found = found

print(f"Two-pole model: poles {POLES} Ha, weights {WEIGHTS} Ha^2")
print(f"frequency range 0 to {OMEGA_MAX} Ha; target energy {float(ENERGY):.1f} Ha")
print(f"exact Sigma at target: {float(sigma_poles(ENERGY)):.6f} Ha")
print(f"points {2*n}, unknowns {2*n+1} (with scale), rank without noise {rank}")
practical = [NOISE * x for x in pattern]
expected, expected_error = predict(practical)
found, found_error, shifts = measure(practical, expected)
print(f"One noise pattern, rms noise {NOISE:.0e} Ha:")
for i, (e, f) in enumerate(zip(expected, found), 1):
    print(f" doublet {i}: pole {show(f[0])} Ha, first order {show(e[0])} Ha")
    print(f"  residue {show_small(f[1])} Ha^2, first order {show_small(e[1])} Ha^2")
    print(f"  zero minus pole {show_small(f[2])} Ha")
print(f" shifts of true poles: {float(shifts[0]):.2e}, {float(shifts[1]):.2e} Ha")
print(f" |error| at target {float(abs(found_error)):.2e} Ha,"
      f" first order {float(abs(expected_error)):.2e} Ha")
print("Same points, only error = rounding of data to double precision:")
for i, f in enumerate(rounding_found, 1):
    print(f" doublet {i}: pole {show(f[0])} Ha, |residue| {float(abs(f[1])):.2e} Ha^2,"
          f" |zero-pole| {float(abs(f[2])):.2e} Ha")


# ---------- ensemble of noise patterns for the two-pole model ----------
def ensemble(order, samples):
    z = 1j * frequencies(2 * order)
    data = sigma_poles(z) + NOISE * random_pattern((samples, 2 * order))
    powers = z[:, None]**np.arange(order)
    matrix = np.concatenate([np.broadcast_to(powers, (samples, 2 * order, order)),
                             -data[:, :, None] * powers], axis=2)
    c = np.linalg.solve(matrix, (data * z**order)[:, :, None])[:, :, 0]
    x = float(ENERGY)
    basis = x**np.arange(order)
    values = (c[:, :order] @ basis) / (x**order + c[:, order:] @ basis)
    return np.abs(values - sigma_poles(x)), c[:, order:]


SAMPLES = 4000
error_4, _ = ensemble(2, SAMPLES)
error_8, denominators = ensemble(4, SAMPLES)
distance = np.empty(SAMPLES)
for s in range(SAMPLES):
    r = np.roots(np.concatenate([[1.0], denominators[s][::-1]]))
    for p in POLES:
        r = np.delete(r, np.argmin(np.abs(r - p)))
    distance[s] = np.min(np.abs(r - float(ENERGY)))
near = distance <= np.quantile(distance, 0.1)
near_median, far_median = np.median(error_8[near]), np.median(error_8[~near])
tail_4 = np.quantile(error_4, 0.99) / np.median(error_4)
tail_8 = np.quantile(error_8, 0.99) / np.median(error_8)
rayleigh = np.sqrt(np.log(100) / np.log(2))
assert abs(tail_4 - rayleigh) < 0.4
assert tail_8 > 1.3 * tail_4
assert near_median > 1.5 * far_median
print(f"{SAMPLES} noise patterns, rms {NOISE:.0e} Ha, |error| at target:")
print(f" 4 points: median {np.median(error_4):.2e} Ha, 99%/median {tail_4:.2f}"
      f" (Rayleigh {rayleigh:.2f})")
print(f" 8 points: median {np.median(error_8):.2e} Ha, 99%/median {tail_8:.2f}")
print(f" 8 points, spurious pole within {np.quantile(distance, 0.1):.3f} Ha"
      f" (closest tenth): median {near_median:.2e} Ha")
print(f" 8 points, all other patterns: median {far_median:.2e} Ha")

# ---------- model with two continua ----------
LOW, HIGH, BRANCH_WEIGHT = 1, 3, mp.mpf(1) / 5


def sigma_continuum(z):
    return BRANCH_WEIGHT / (HIGH - LOW) * (
        mp.log((z - LOW) / (z - HIGH)) + mp.log((z + HIGH) / (z + LOW)))


for z in (mp.mpc(0, 0.7), ENERGY):
    integral = mp.quad(lambda x: 1 / (z - x) + 1 / (z + x), [LOW, HIGH])
    assert abs(BRANCH_WEIGHT / (HIGH - LOW) * integral
               - sigma_continuum(z)) < mp.mpf(10)**(-20)

reference = sigma_continuum(ENERGY)
exact_error, rounded_error, double_error = {}, {}, {}
for count in (4, 8, 12, 16, 24, 32, 48):
    points = imaginary_points(count)
    data = [sigma_continuum(z) for z in points]
    data_double = [complex(f) for f in data]
    exact_error[count] = float(abs(thiele(points, data, ENERGY) - reference))
    rounded = [mp.mpc(f) for f in data_double]
    rounded_error[count] = float(abs(thiele(points, rounded, ENERGY) - reference))
    points_double = [complex(z) for z in points]
    double_error[count] = abs(thiele(points_double, data_double, float(ENERGY))
                              - complex(reference))

PATTERNS = 61
noisy_median, noisy_high = {}, {}
for count in (4, 8, 12, 16, 24, 32):
    points = imaginary_points(count)
    data = [sigma_continuum(z) for z in points]
    errors = []
    for _ in range(PATTERNS):
        eta = random_pattern(count)
        noisy = [f + mp.mpc(complex(NOISE * e)) for f, e in zip(data, eta)]
        errors.append(float(abs(thiele(points, noisy, ENERGY) - reference)))
    noisy_median[count] = np.median(errors)
    noisy_high[count] = np.quantile(errors, 0.9)

# exact data keep improving; imperfect data do not
assert exact_error[32] < 1e-3 * exact_error[16]
assert exact_error[48] < 1e-3 * exact_error[24]
assert noisy_median[32] > 100 * exact_error[32]
assert noisy_median[32] > 0.1 * min(noisy_median[k] for k in (4, 8, 12, 16))
for limited in (rounded_error, double_error):
    assert limited[48] > 1e3 * exact_error[48]
    assert limited[48] > 1e-2 * min(limited[k] for k in limited if k < 48)

print(f"Continuum model: {LOW} to {HIGH} Ha and mirror image,"
      f" weight {float(BRANCH_WEIGHT):.1f} Ha^2 each")
print(f"exact Sigma at target: {float(reference):.6f} Ha")
print("|error| at target in Ha:")
print(" N   exact data  rounded data  all double")
for count in exact_error:
    print(f"{count:2d}   {exact_error[count]:.2e}    {rounded_error[count]:.2e}"
          f"      {double_error[count]:.2e}")
print(f"{PATTERNS} noise patterns, rms {NOISE:.0e} Ha, |error| in Ha:")
print(" N   median     90th percentile")
for count in noisy_median:
    print(f"{count:2d}   {noisy_median[count]:.2e}   {noisy_high[count]:.2e}")
best = min(noisy_median, key=noisy_median.get)
print(f"lowest noisy median: N = {best},"
      f" {1000 * HARTREE_IN_EV * noisy_median[best]:.3g} meV")
print(f"noisy median at N = 32: {1000 * HARTREE_IN_EV * noisy_median[32]:.3g} meV")
print("success")
```

Running it gives:

```
Two-pole model: poles (-1.0, 1.5) Ha, weights (0.2, 0.1) Ha^2
frequency range 0 to 2.0 Ha; target energy 0.4 Ha
exact Sigma at target: 0.051948 Ha
points 8, unknowns 9 (with scale), rank without noise 6
One noise pattern, rms noise 1e-06 Ha:
 doublet 1: pole +0.0433+1.0677i Ha, first order +0.0433+1.0677i Ha
  residue -9.79e-08+3.91e-08i Ha^2, first order -9.79e-08+3.91e-08i Ha^2
  zero minus pole +5.19e-07+5.64e-07i Ha
 doublet 2: pole -0.8476+2.1929i Ha, first order -0.8475+2.1929i Ha
  residue -1.64e-06+6.66e-06i Ha^2, first order -1.64e-06+6.66e-06i Ha^2
  zero minus pole +5.61e-05+2.28e-05i Ha
 shifts of true poles: 5.51e-05, 3.17e-04 Ha
 |error| at target 4.71e-06 Ha, first order 4.71e-06 Ha
Same points, only error = rounding of data to double precision:
 doublet 1: pole +0.2895+0.1708i Ha, |residue| 4.57e-18 Ha^2, |zero-pole| 5.85e-17 Ha
 doublet 2: pole -0.0326+1.2606i Ha, |residue| 1.26e-18 Ha^2, |zero-pole| 9.18e-18 Ha
4000 noise patterns, rms 1e-06 Ha, |error| at target:
 4 points: median 6.50e-06 Ha, 99%/median 2.54 (Rayleigh 2.58)
 8 points: median 6.21e-06 Ha, 99%/median 6.41
 8 points, spurious pole within 0.482 Ha (closest tenth): median 1.35e-05 Ha
 8 points, all other patterns: median 5.87e-06 Ha
Continuum model: 1 to 3 Ha and mirror image, weight 0.2 Ha^2 each
exact Sigma at target: -0.057903 Ha
|error| at target in Ha:
 N   exact data  rounded data  all double
 4   5.09e-03    5.09e-03      5.09e-03
 8   7.67e-05    7.67e-05      7.67e-05
12   1.24e-06    1.24e-06      1.24e-06
16   4.11e-08    4.11e-08      3.69e-08
24   1.36e-11    1.47e-10      1.76e-09
32   2.43e-15    2.26e-11      8.15e-10
48   6.78e-22    1.08e-10      2.13e-09
61 noise patterns, rms 1e-06 Ha, |error| in Ha:
 N   median     90th percentile
 4   5.09e-03   5.09e-03
 8   2.43e-04   3.93e-04
12   1.38e-04   3.71e-04
16   1.72e-04   3.40e-04
24   2.09e-04   5.15e-04
32   2.61e-04   6.16e-04
lowest noisy median: N = 12, 3.74 meV
noisy median at N = 32: 7.09 meV
success
```
